# Comment on predicted donor freeze-out in silicon at 1e20 per cubic centimetre: verification in Python

```python
"""Does silicon with 1e20 active donors per cm3 freeze out?
Result under test: a fixed isolated donor level predicts strong freeze-out, but
(a) the screened donor has no bound state in the metallic electron gas, and
(b) donor bands overlap at this spacing, so the carrier density stays near N.
Units: eV, nm, K. COUL = e^2/(4 pi eps0 eps); H2 = hbar^2/m_e;
binding strength = max <attraction>/<kinetic energy>; a state binds if it is > 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit

PI = np.pi
KB = sc.k / sc.e
H2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18
EPS, MT, ML, GV = 11.7, 0.19, 0.916, 6      # rough silicon parameters
ED, N, R_CELL, MOBILITY = 0.045, 0.1, 0.2, 90.0
COUL = sc.e / (4 * PI * sc.epsilon_0) * 1e9 / EPS
MD = (ML * MT**2)**(1 / 3)
CM3 = 1e21                                 # nm^-3 to cm^-3


# ---------- electron gas ----------
def ygrid(eta, m):
    """Midpoints in y = sqrt(E/kT) and Fermi factors."""
    top = np.sqrt(max(eta, 0.0) + 40)
    y = (np.arange(m) + 0.5) * top / m
    return y, top / m, expit(eta - y**2)


def density(mu, T):
    y, h, f = ygrid(mu / (KB * T), 1500)
    pref = GV / (2 * PI**2) * (2 * MD * KB * T / H2)**1.5
    return pref * h * np.sum(2 * y**2 * f)


def mu_of(n, T):
    return brentq(lambda m: np.log(density(m, T) / n), -200 * KB * T, 0.4,
                  xtol=1e-12)


def dndmu(n, T):
    mu, d = mu_of(n, T), 1e-3 * KB * T
    return (density(mu + d, T) - density(mu - d, T)) / (2 * d)


def screening_length(n, T):
    return 1 / np.sqrt(4 * PI * COUL * dndmu(n, T))


def polarization(q, n, T):
    """Static Lindhard response, thermally averaged over Fermi energies."""
    y, h, f = ygrid(mu_of(n, T) / (KB * T), 300)
    k = y * np.sqrt(2 * MD * KB * T / H2)
    x = np.asarray(q)[:, None] / (2 * k)
    shape = 0.5 + (1 - x**2) / (4 * x) * np.log((1 + x)
                                                / (np.abs(1 - x) + 1e-300))
    level_density = GV * MD * k / (PI**2 * H2)
    return (shape * level_density * 2 * y * f * (1 - f)).sum(axis=1) * h


def isolated(T, depth, g=2.0):
    """Carrier density from a fixed level with neutral-state weight g."""
    def miss(mu):
        ionized = np.log(N) - np.logaddexp(0, np.log(g) + (mu + depth)
                                           / (KB * T))
        return np.log(density(mu, T)) - ionized
    return density(brentq(miss, -200 * KB * T, 0.4, xtol=1e-13), T)


# Donor occupation from an explicit sum over four electron states
mu_t, kt = -0.03, KB * 300
levels = [(0, 0.0), (1, -ED), (1, -ED), (2, -2 * ED + 1.0)]
weights = np.array([np.exp(-(e - c * mu_t) / kt) for c, e in levels])
mean_occ = sum(w * c for w, (c, e) in zip(weights, levels)) / weights.sum()
assert abs(1 - mean_occ - 1 / (1 + 2 * np.exp((mu_t + ED) / kt))) < 1e-8

# Lindhard response against its momentum integral, and its long-wave limit
mu300, q_t = mu_of(N, 300), 1.0
direct = quad(lambda k: k * expit((mu300 - H2 * k * k / (2 * MD)) / kt)
              * np.log(abs((2 * k + q_t) / (2 * k - q_t))), 0, 5,
              points=[q_t / 2], limit=300)[0] * GV * MD / (PI**2 * H2 * q_t)
assert abs(polarization([q_t], N, 300)[0] / direct - 1) < 5e-3
assert abs(polarization([1e-4], N, 300)[0] / dndmu(N, 300) - 1) < 1e-3
kF = (3 * PI**2 * N / GV)**(1 / 3)
lam_formula = np.sqrt(PI * H2 / (4 * COUL * GV * MD * kF))
assert abs(screening_length(N, 10) / lam_formula - 1) < 0.01

# ---------- anisotropic donor in elliptical Gaussians ----------
EXPS = 2.5**np.arange(-18, 8)
ea = np.repeat(EXPS, 3)
eb = ea * np.tile([1.0, 2.2, 5.0], len(EXPS))


def elliptic(kappa, gamma):
    A, B = ea[:, None] + ea, eb[:, None] + eb
    S = PI / A * np.sqrt(PI / B)
    K = H2 / MT * S * (2 * np.outer(ea, ea) / A + gamma * np.outer(eb, eb) / B)
    t = np.linspace(np.log(1e-6), np.log(1e5), 330)
    V = np.zeros_like(S)
    for s in np.exp(t):
        V += (s * np.exp(-kappa**2 / (4 * s * s)) * PI / (A + s * s)
              * np.sqrt(PI / (B + s * s)))
    V *= COUL * 2 / np.sqrt(PI) * (t[1] - t[0])
    d = 1 / np.sqrt(np.diag(S))
    D = np.outer(d, d)
    return S * D, K * D, V * D


def top_ratio(V, K):
    d = 1 / np.sqrt(np.diag(K))
    D = np.outer(d, d)
    return eigh(V * D, K * D, eigvals_only=True)[-1]


S, K, V = elliptic(0.0, 1.0)
ry_t = COUL**2 * MT / (2 * H2)
assert abs(-eigh(K - V, S, eigvals_only=True)[0] / ry_t - 1) < 2e-3
S, K, V = elliptic(0.0, MT / ML)
E_ANISO = -eigh(K - V, S, eigvals_only=True)[0]
assert ry_t < E_ANISO < ry_t * ML / MT


def aniso_ratio(lam):
    _, kin, pot = elliptic(1 / lam, MT / ML)
    return top_ratio(pot, kin)


lam_c_aniso = brentq(lambda x: aniso_ratio(x) - 1, 0.5, 4.0, xtol=1e-4)
M_ISO = 2 * E_ANISO * H2 / COUL**2
A_B = H2 / (M_ISO * COUL)


# Critical screening length from the zero-energy radial equation
def outer_slope(g):
    sol = solve_ivp(lambda r, u: [u[1], -2 * g * np.exp(-r) / r * u[0]],
                    (1e-6, 35), [1e-6, 1.0], rtol=1e-9, atol=1e-11)
    return sol.y[1, -1]


g_crit = brentq(outer_slope, 0.7, 1.0, xtol=1e-7)
assert abs(lam_c_aniso / (g_crit * A_B) - 1) < 0.15

# ---------- spherical donor with any screening and a central cell ----------
AA = EXPS[:, None] + EXPS
s0 = (PI / AA)**1.5
dn = 1 / np.sqrt(np.diag(s0))
SI = s0 * np.outer(dn, dn)
KI = H2 / M_ISO * 3 * np.outer(EXPS, EXPS) / AA * SI
WELL = (PI / (AA + 1 / R_CELL**2))**1.5 * np.outer(dn, dn)
lq = np.linspace(np.log(1e-7), np.log(600), 400)
Q = np.exp(lq)
QKERNEL = np.exp(-Q**2 / (4 * AA[:, :, None]))


def attraction(kappa2):
    """Matrix of the screened attraction; kappa2 is a number or array on Q."""
    w = Q**3 / (Q**2 + kappa2) * (lq[1] - lq[0])
    return SI * (2 * COUL / PI) * (QKERNEL @ w)


def ground(V):
    return eigh(KI - V, SI, eigvals_only=True)[0]


assert abs(-ground(attraction(0.0)) / E_ANISO - 1) < 2e-3
lam_t = 1.0
assert abs(top_ratio(attraction(1 / lam_t**2), KI)
           * g_crit * A_B / lam_t - 1) < 5e-3
V0 = brentq(lambda v: ground(attraction(0.0) + v * WELL) + ED, 0, 8)


def kappa2_of(n, T, model):
    if model == "TF":
        return 1 / screening_length(n, T)**2
    return 4 * PI * COUL * polarization(Q, n, T)


def strength(n, T, model, cell=True):
    V = attraction(kappa2_of(n, T, model)) + (V0 * WELL if cell else 0)
    return top_ratio(V, KI)


def iterate_level(T, model):
    """Level depth and occupation made consistent, starting from 45 meV."""
    n, depth, first = isolated(T, ED), ED, None
    for _ in range(60):
        V = attraction(kappa2_of(n, T, model)) + V0 * WELL
        if top_ratio(V, KI) <= 1:
            return N, 0.0, (0.0 if first is None else first)
        depth = max(-ground(V), 0.0)
        first = depth if first is None else first
        new = isolated(T, depth)
        if abs(new / n - 1) < 1e-5:
            n = new
            break
        n = new
    return n, depth, first


temps = (300, 77, 20)
n_iso = {T: isolated(T, ED) for T in temps}
assert n_iso[300] < 0.25 * N and n_iso[77] < 0.02 * N
lam_own = screening_length(n_iso[300], 300)
assert lam_own < lam_c_aniso
strengths = {(T, m): strength(N, T, m) for T in (300, 10)
             for m in ("TF", "Lindhard")}
assert max(strengths.values()) < 1
assert aniso_ratio(screening_length(N, 300)) < 1
loops = {(T, m): iterate_level(T, m) for T in temps
         for m in ("TF", "Lindhard")}
assert all(loops[300, m][1] < 0.5 * ED for m in ("TF", "Lindhard"))
assert all(loops[20, m][0] < 1e-3 * N for m in ("TF", "Lindhard"))

# Critical densities from the two screening descriptions
k_c = PI * H2 / (4 * COUL * GV * MD * lam_c_aniso**2)
nc_tf = GV * k_c**3 / (3 * PI**2)
nc_lind = 10**brentq(lambda x: strength(10**x, 10, "Lindhard") - 1, -4, -1,
                     xtol=1e-3)

# ---------- overlap: cubic donor array in plane waves ----------
U = 0.625 * COUL / A_B
u_num = 2 / PI * quad(lambda q: (1 + q * q / 4)**-4, 0, np.inf)[0]
assert abs(u_num * COUL / A_B / U - 1) < 1e-8


def array_bands(n, cut=36, cell=False):
    """Gap between bands one and two, and width of band one.

    At 1e17 cm^-3 the default cutoff is coarse: a larger one gives a width
    near 0.16 meV and a gap near 17 meV.
    """
    d, m = n**(-1 / 3), int(np.sqrt(cut))
    r = np.arange(-m, m + 1)
    g = np.array(np.meshgrid(r, r, r)).reshape(3, -1).T
    g = g[(g**2).sum(1) <= cut]
    b = 2 * PI / d
    sq = (g**2).sum(1)
    g2 = (sq[:, None] + sq - 2 * g @ g.T) * b * b
    H0 = -4 * PI * COUL * n / np.where(g2 > 0, g2, np.inf)
    if cell:
        H0 -= n * V0 * PI**1.5 * R_CELL**3 * np.exp(-g2 * R_CELL**2 / 4)
    e = []
    for k in ([0, 0, 0], [.5, 0, 0], [.5, .5, 0], [.5, .5, .5]):
        kin = H2 / (2 * M_ISO) * b * b * ((g + np.array(k))**2).sum(1)
        e.append(eigh(H0 + np.diag(kin), eigvals_only=True,
                      subset_by_index=[0, 1]))
    e = np.array(e)
    return e[:, 1].min() - e[:, 0].max(), np.ptp(e[:, 0])


array = {x: array_bands(x / CM3) for x in (1e17, 1e18, 1e19, 1e20)}
array_cell = array_bands(N, cell=True)
assert array[1e17][0] > 0 and array[1e17][1] < U
assert array[1e20][0] < 0 and array[1e20][1] > U
assert array_cell[0] < 0 and array_cell[1] > U
assert abs(array_bands(N, cut=20)[1] / array[1e20][1] - 1) < 0.02

# ---------- size of neglected effects ----------
lam300 = screening_length(N, 300)
rms = np.sqrt(2 * PI * N * COUL**2 * lam300)
rng = np.random.default_rng(4)
configs, radius, core = 60000, 5.0, 0.3
counts = rng.poisson(N * 4 / 3 * PI * radius**3, configs)
rr = radius * rng.random(counts.sum())**(1 / 3)
vv = np.where(rr > core, COUL * np.exp(-rr / lam300) / np.maximum(rr, core), 0)
sample = np.bincount(np.repeat(np.arange(configs), counts), vv, configs)
assert abs(sample.var() / (rms**2 * np.exp(-2 * core / lam300)) - 1) < 0.06
EF = H2 * kF**2 / (2 * MD)
path = sc.hbar / sc.e * kF * 1e9 * MOBILITY * 1e-4 * 1e9
g_excited = 2 + 10 * np.exp(-(ED - E_ANISO) / (KB * 300))
n_excited = isolated(300, ED, g_excited)

print(f"Inputs: N = {N*CM3:.1e} cm^-3, level depth = {ED*1e3:.0f} meV")
print(f"Inputs: eps = {EPS}, m_t = {MT}, m_l = {ML}, valleys = {GV}")
print(f"Density-of-states mass per valley = {MD:.3f} m_e")
print(f"Coulomb constant C = {COUL:.4f} eV nm; kT(300 K) = {kt*1e3:.2f} meV")
for T in temps:
    print(f"Fixed level, {T} K: n = {n_iso[T]*CM3:.3e} cm^-3,"
          f" n/N = {n_iso[T]/N:.3e}")
print(f"Fixed level plus excited valley states, 300 K: n/N = {n_excited/N:.4f}")
print(f"Anisotropic donor binding, no central cell = {E_ANISO*1e3:.2f} meV")
print(f"Equivalent donor mass = {M_ISO:.3f} m_e, Bohr radius = {A_B:.3f} nm")
print(f"Critical screening length / Bohr radius = {g_crit:.4f}")
print(f"Critical length: spherical {g_crit*A_B:.3f} nm,"
      f" anisotropic {lam_c_aniso:.3f} nm")
print(f"Screening length from fixed-level carriers, 300 K = {lam_own:.3f} nm")
print(f"Screening length at n = N: 300 K {lam300:.3f} nm,"
      f" T=0 formula {lam_formula:.3f} nm")
print(f"Central cell: range {R_CELL} nm, fitted depth {V0:.3f} eV")
for (T, m), s in strengths.items():
    print(f"Binding strength with cell at n = N, {T} K, {m}: {s:.3f}")
for (T, m), (nn, dep, first) in loops.items():
    print(f"Iteration {T} K {m}: first depth {first*1e3:.2f} meV,"
          f" final {dep*1e3:.2f} meV, n/N {nn/N:.3e}")
print(f"Critical density, TF without cell, T=0: {nc_tf*CM3:.2e} cm^-3")
print(f"Critical density, Lindhard with cell, 10 K: {nc_lind*CM3:.2e} cm^-3")
print(f"On-site repulsion U, no central cell = {U*1e3:.1f} meV")
for x, (gap, width) in array.items():
    print(f"Array {x:.0e} cm^-3: spacing {(x/CM3)**(-1/3):.2f} nm,"
          f" gap {gap*1e3:.2f} meV, W {width*1e3:.3f} meV, W/U {width/U:.4f}")
print(f"Array 1e20 with central cell: gap {array_cell[0]*1e3:.1f} meV,"
      f" W {array_cell[1]*1e3:.1f} meV")
for T in temps:
    print(f"Metallic state, {T} K: mu - Ec = {mu_of(N, T)*1e3:.2f} meV")
print(f"Fermi wave number = {kF:.3f} nm^-1, Fermi energy = {EF*1e3:.1f} meV")
print(f"Rms random-donor potential = {rms*1e3:.1f} meV")
print(f"Rough mobility {MOBILITY:.0f} cm2/Vs: path {path:.2f} nm,"
      f" kF*path = {kF*path:.2f}")
print(f"Nonparabolicity (rough 0.5 per eV) times Fermi energy = {0.5*EF:.3f}")
for label, nn in (("n = N", N), ("fixed level", n_iso[300])):
    rho = 1 / (sc.e * nn * CM3 * MOBILITY)
    print(f"Resistivity at 300 K, {label}: {rho:.2e} ohm cm")
print("ALL CHECKS PASSED")
```

It prints:

```
Inputs: N = 1.0e+20 cm^-3, level depth = 45 meV
Inputs: eps = 11.7, m_t = 0.19, m_l = 0.916, valleys = 6
Density-of-states mass per valley = 0.321 m_e
Coulomb constant C = 0.1231 eV nm; kT(300 K) = 25.85 meV
Fixed level, 300 K: n = 1.326e+19 cm^-3, n/N = 1.326e-01
Fixed level, 77 K: n = 4.387e+17 cm^-3, n/N = 4.387e-03
Fixed level, 20 K: n = 1.038e+13 cm^-3, n/N = 1.038e-07
Fixed level plus excited valley states, 300 K: n/N = 0.0734
Anisotropic donor binding, no central cell = 29.62 meV
Equivalent donor mass = 0.298 m_e, Bohr radius = 2.078 nm
Critical screening length / Bohr radius = 0.8399
Critical length: spherical 1.745 nm, anisotropic 1.698 nm
Screening length from fixed-level carriers, 300 K = 1.214 nm
Screening length at n = N: 300 K 0.603 nm, T=0 formula 0.565 nm
Central cell: range 0.2 nm, fitted depth 4.264 eV
Binding strength with cell at n = N, 300 K, TF: 0.791
Binding strength with cell at n = N, 300 K, Lindhard: 0.852
Binding strength with cell at n = N, 10 K, TF: 0.776
Binding strength with cell at n = N, 10 K, Lindhard: 0.841
Iteration 300 K TF: first depth 0.11 meV, final 0.00 meV, n/N 1.000e+00
Iteration 300 K Lindhard: first depth 1.75 meV, final 0.00 meV, n/N 1.000e+00
Iteration 77 K TF: first depth 16.55 meV, final 0.00 meV, n/N 1.000e+00
Iteration 77 K Lindhard: first depth 21.50 meV, final 1.50 meV, n/N 7.840e-02
Iteration 20 K TF: first depth 44.63 meV, final 44.60 meV, n/N 1.165e-07
Iteration 20 K Lindhard: first depth 44.63 meV, final 44.61 meV, n/N 1.164e-07
Critical density, TF without cell, T=0: 1.36e+17 cm^-3
Critical density, Lindhard with cell, 10 K: 1.36e+19 cm^-3
On-site repulsion U, no central cell = 37.0 meV
Array 1e+17 cm^-3: spacing 21.54 nm, gap 15.95 meV, W 0.250 meV, W/U 0.0068
Array 1e+18 cm^-3: spacing 10.00 nm, gap 5.49 meV, W 15.647 meV, W/U 0.4227
Array 1e+19 cm^-3: spacing 4.64 nm, gap -61.38 meV, W 131.244 meV, W/U 3.5451
Array 1e+20 cm^-3: spacing 2.15 nm, gap -431.66 meV, W 724.104 meV, W/U 19.5590
Array 1e20 with central cell: gap -202.5 meV, W 537.1 meV
Metallic state, 300 K: mu - Ec = 65.33 meV
Metallic state, 77 K: mu - Ec = 73.63 meV
Metallic state, 20 K: mu - Ec = 74.09 meV
Fermi wave number = 0.790 nm^-1, Fermi energy = 74.1 meV
Rms random-donor potential = 75.8 meV
Rough mobility 90 cm2/Vs: path 4.68 nm, kF*path = 3.70
Nonparabolicity (rough 0.5 per eV) times Fermi energy = 0.037
Resistivity at 300 K, n = N: 6.94e-04 ohm cm
Resistivity at 300 K, fixed level: 5.23e-03 ohm cm
ALL CHECKS PASSED
```
